# The localised mode of a light impurity in a chain: test program

```python
"""
Result under test: in a harmonic nearest-neighbour chain (host mass M, spring K)
one impurity of mass mu*M, mu < 1, binds exactly one mode above the host band:
    omega_L / omega_m = 1/sqrt(mu*(2-mu)),   omega_m = 2*sqrt(K/M),
with displacements u_n = u_0*(-q)^|n|, q = mu/(2-mu).
For mu = 1/2 the frequency ratio is 2/sqrt(3) = 1.1547.

Symbols: mass_ratio = mu, eps = 1-mu, x = omega/omega_m,
spring_ratio = (spring next to the impurity)/K, z = factor per site exp(i*theta).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import i0e
from scipy.sparse import diags, identity, kron, lil_matrix
from scipy.sparse.linalg import eigsh
from pyscf.data.elements import MASSES


# ---------- formulas under test ----------
def local_ratio(mass_ratio):
    return 1 / np.sqrt(mass_ratio * (2 - mass_ratio))


def decay_factor(mass_ratio):
    return mass_ratio / (2 - mass_ratio)


def transmission(x, mass_ratio):
    return 1 / (1 + (1 - mass_ratio)**2 * x**2 / (1 - x**2))


def spring_threshold(mass_ratio):
    return 2 * mass_ratio / (1 + mass_ratio)


# ---------- direct computations ----------
def chain_matrix(mass_ratio, spring_ratio=1.0, half=200):
    """Mass-weighted force matrix with fixed ends; eigenvalues are x**2."""
    n_sites = 2 * half + 1
    diagonal = np.full(n_sites, 2.0)
    coupling = np.full(n_sites - 1, -1.0)
    diagonal[half] = 2 * spring_ratio / mass_ratio
    diagonal[half - 1] = diagonal[half + 1] = 1 + spring_ratio
    coupling[half - 1] = coupling[half] = -spring_ratio / np.sqrt(mass_ratio)
    return diagonal / 4, coupling / 4


def top_ratio(mass_ratio, spring_ratio=1.0, half=200):
    diagonal, coupling = chain_matrix(mass_ratio, spring_ratio, half)
    last = len(diagonal) - 1
    value = eigh_tridiagonal(diagonal, coupling, eigvals_only=True,
                             select='i', select_range=(last, last))
    return np.sqrt(value[0])


def incoming_and_reflected(z, mass_ratio):
    """March leftwards from the pure outgoing wave z**n on the right."""
    force = 2 - z - 1 / z
    u = {1: z, 0: 1.0 + 0j}
    for n in range(0, -5, -1):
        mass = mass_ratio if n == 0 else 1.0
        u[n - 1] = (2 - mass * force) * u[n] - u[n + 1]
    waves = np.array([[z**-4, z**4], [z**-5, z**5]])
    return np.linalg.solve(waves, np.array([u[-4], u[-5]]))


def band_average(x_squared, dimension):
    """Mean of 1/(x**2 - s) over the band of a scalar cubic lattice."""
    def integrand(t):
        return (np.exp(-t * (x_squared - 1))
                * i0e(t / (2 * dimension))**dimension)
    return quad(integrand, 0, np.inf, limit=400)[0]


# ---------- bound mode: frequency, number, shape, energy share ----------
for mu in (0.3, 0.5, 0.8):
    values, vectors = eigh_tridiagonal(*chain_matrix(mu))
    assert np.sum(values > 1) == 1
    assert abs(np.sqrt(values[-1]) - local_ratio(mu)) < 1e-10
    shape = vectors[:, -1].copy()
    assert abs(shape[200]**2 - (1 - decay_factor(mu))) < 1e-9
    shape[200] /= np.sqrt(mu)
    for n in range(1, 5):
        expected = (-decay_factor(mu))**n
        assert abs(shape[200 + n] / shape[200] - expected) < 1e-9
        assert abs(shape[200 - n] / shape[200] - expected) < 1e-9

# equal or heavier impurity: nothing above the band
for mu in (1.0, 1.5, 3.0):
    assert top_ratio(mu) < 1

# the heavy impurity's formal solution obeys the equations but grows outward
mu_heavy = 1.5
sites = np.arange(-6, 7)
growing = (-decay_factor(mu_heavy))**np.abs(sites)
masses = np.where(sites == 0, mu_heavy, 1.0)
residual = (4 * local_ratio(mu_heavy)**2 * masses * growing)[1:-1] \
    - (2 * growing[1:-1] - growing[2:] - growing[:-2])
assert np.max(np.abs(residual)) < 1e-9 * np.max(np.abs(growing))
assert abs(growing[-1]) > abs(growing[6])

# ---------- transmission and its pole ----------
for mu in (0.5, 0.8, 1.5):
    for x in (0.1, 0.5, 0.9):
        theta = 2 * np.arcsin(x)
        incoming, reflected = incoming_and_reflected(np.exp(1j * theta), mu)
        amplitude = 1 / (1 + 1j * (1 - mu) * np.tan(theta / 2))
        assert abs(1 / incoming - amplitude) < 1e-10
        assert abs(abs(1 / incoming)**2 - transmission(x, mu)) < 1e-10
        assert abs(abs(incoming)**2 - abs(reflected)**2 - 1) < 1e-10
for mu in (0.5, 0.8):
    incoming, _ = incoming_and_reflected(complex(-decay_factor(mu)), mu)
    assert abs(incoming) < 1e-9

# ---------- spring threshold, bracketed by long chains ----------
for mu in (0.5, 0.8):
    critical = spring_threshold(mu)
    assert top_ratio(mu, critical + 0.02, half=1000) > 1 + 1e-6
    assert top_ratio(mu, critical - 0.02, half=1000) < 1

# ---------- bound-mode condition as a band average ----------
for mu in (0.5, 0.8):
    x2 = local_ratio(mu)**2
    assert abs((1 - mu) * x2 * band_average(x2, 1) - 1) < 1e-6

mu = 0.5
eps = 1 - mu
x2_cubic = brentq(lambda y: eps * y * band_average(y, 3) - 1, 1.001, 1.333)
ratio_cubic = np.sqrt(x2_cubic)
eps_threshold_cubic = 1 / band_average(1.0, 3)

# cubic frequency against a periodic cluster containing one light atom
side = 16
ring = lil_matrix(diags([-1.0, 2.0, -1.0], [-1, 0, 1], shape=(side, side)))
ring[0, side - 1] = ring[side - 1, 0] = -1.0
ring = ring.tocsr()
one = identity(side, format='csr')
forces = (kron(kron(ring, one), one) + kron(kron(one, ring), one)
          + kron(kron(one, one), ring)) / 12
inverse_root_mass = np.ones(side**3)
inverse_root_mass[0] = 1 / np.sqrt(mu)
weight = diags(inverse_root_mass)
start = np.random.default_rng(1).normal(size=side**3)
cluster_top = eigsh((weight @ forces @ weight).tocsr(), k=1, which='LA',
                    v0=start, return_eigenvectors=False)[0]
assert abs(np.sqrt(cluster_top) - ratio_cubic) < 1e-5


# cubic threshold against wave-vector sums; their leading error falls as 1/mesh
def mesh_average(mesh):
    c = np.cos(2 * np.pi * (np.arange(mesh) + 0.5) / mesh)
    total = c[:, None, None] + c[None, :, None] + c[None, None, :]
    return np.mean(1 / (0.5 + total / 6))


extrapolated = 2 * mesh_average(80) - mesh_average(40)
assert abs(1 / extrapolated - eps_threshold_cubic) < 1e-3

# ---------- worked example: silicon-like chain, half-mass impurity ----------
f_top = 15.5e12            # Hz, rough top frequency of silicon
spacing = 0.235e-9         # m, rough atom spacing in silicon
temperature = 358.0        # K, hot chip
reference_temperature = 300.0
softening_rate = 0.0007    # THz/K, rough for the top mode of silicon
host_mass = MASSES[14] * const.atomic_mass
spring = host_mass * (2 * np.pi * f_top)**2 / 4
f_local = f_top * local_ratio(mu)
q = decay_factor(mu)
energy_mev = const.h * f_local / const.e * 1e3
occupation = 1 / np.expm1(const.h * f_local / (const.k * temperature))
thermal_shift = softening_rate * (temperature - reference_temperature)

print(f"host atomic mass (silicon): {MASSES[14]:.3f} u")
print(f"impurity mass: {mu * MASSES[14]:.3f} u")
print(f"mass ratio mu: {mu:.3f}")
print(f"mass defect eps: {eps:.3f}")
print(f"top host frequency, rough input: {f_top / 1e12:.1f} THz")
print(f"atom spacing, rough input: {spacing * 1e9:.3f} nm")
print(f"spring constant K: {spring:.1f} N/m")
print(f"local frequency / top host frequency: {local_ratio(mu):.4f}")
print(f"same ratio from diagonalized chain: {top_ratio(mu):.4f}")
print(f"squared frequency ratio: {local_ratio(mu)**2:.4f}")
print(f"local frequency: {f_local / 1e12:.2f} THz")
print(f"local quantum of energy: {energy_mev:.1f} meV")
print(f"gap above the band: {(f_local - f_top) / 1e12:.2f} THz")
print(f"amplitude factor per site q: {q:.4f}")
print(f"amplitude decay length: {spacing / np.log(1 / q) * 1e9:.3f} nm")
print(f"kinetic energy share of impurity: {1 - q:.4f}")
print(f"chip temperature: {temperature:.0f} K")
print(f"mean occupation at chip temperature: {occupation:.3f}")
for x in (0.5, 0.9):
    print(f"transmission at {x:.1f} of top frequency: "
          f"{transmission(x, mu):.3f}")
print(f"heavy impurity mu: {mu_heavy:.1f}")
print(f"heavy impurity formal frequency ratio: {local_ratio(mu_heavy):.4f}")
print(f"heavy impurity growth factor per site: {decay_factor(mu_heavy):.2f}")
print(f"top ratio, heavy impurity, 401 atoms: {top_ratio(mu_heavy):.5f}")
for name, number in (("nitrogen", 7), ("carbon", 6)):
    real_ratio = MASSES[number] / MASSES[14]
    print(f"{name}/silicon mass ratio: {real_ratio:.4f}")
    print(f"chain frequency ratio for {name} mass: "
          f"{local_ratio(real_ratio):.4f}")
print(f"spring ratio below which mode is lost: {spring_threshold(mu):.4f}")
for spring_ratio in (0.8, 1.2):
    changed = top_ratio(mu, spring_ratio)
    print(f"frequency ratio, impurity springs x {spring_ratio:.1f}: "
          f"{changed:.4f}")
    print(f"  local frequency: {changed * f_top / 1e12:.2f} THz")
    print(f"  change: {100 * (changed / local_ratio(mu) - 1):.1f} %")
print(f"frequency ratio, scalar cubic lattice: {ratio_cubic:.4f}")
print(f"  local frequency: {ratio_cubic * f_top / 1e12:.2f} THz")
print(f"  change: {100 * (ratio_cubic / local_ratio(mu) - 1):.1f} %")
print(f"smallest eps that binds, cubic lattice: {eps_threshold_cubic:.3f}")
print(f"reference temperature: {reference_temperature:.0f} K")
print(f"softening rate, rough input: {softening_rate:.4f} THz/K")
print(f"rough softening on warming: {thermal_shift:.2f} THz")
print(f"  relative to local frequency: "
      f"{100 * thermal_shift / (f_local / 1e12):.1f} %")
print("finished without a failed check")
```

Running it gives:

```
host atomic mass (silicon): 28.085 u
impurity mass: 14.043 u
mass ratio mu: 0.500
mass defect eps: 0.500
top host frequency, rough input: 15.5 THz
atom spacing, rough input: 0.235 nm
spring constant K: 110.6 N/m
local frequency / top host frequency: 1.1547
same ratio from diagonalized chain: 1.1547
squared frequency ratio: 1.3333
local frequency: 17.90 THz
local quantum of energy: 74.0 meV
gap above the band: 2.40 THz
amplitude factor per site q: 0.3333
amplitude decay length: 0.214 nm
kinetic energy share of impurity: 0.6667
chip temperature: 358 K
mean occupation at chip temperature: 0.100
transmission at 0.5 of top frequency: 0.923
transmission at 0.9 of top frequency: 0.484
heavy impurity mu: 1.5
heavy impurity formal frequency ratio: 1.1547
heavy impurity growth factor per site: 3.00
top ratio, heavy impurity, 401 atoms: 0.99997
nitrogen/silicon mass ratio: 0.4987
chain frequency ratio for nitrogen mass: 1.1557
carbon/silicon mass ratio: 0.4277
chain frequency ratio for carbon mass: 1.2195
spring ratio below which mode is lost: 0.6667
frequency ratio, impurity springs x 0.8: 1.0515
  local frequency: 16.30 THz
  change: -8.9 %
frequency ratio, impurity springs x 1.2: 1.2546
  local frequency: 19.45 THz
  change: 8.7 %
frequency ratio, scalar cubic lattice: 1.0747
  local frequency: 16.66 THz
  change: -6.9 %
smallest eps that binds, cubic lattice: 0.330
reference temperature: 300 K
softening rate, rough input: 0.0007 THz/K
rough softening on warming: 0.04 THz
  relative to local frequency: 0.2 %
finished without a failed check
```
